# Blocking contacts on a sodium silicate glass film: the small-voltage assumption

**System.** Metal–insulator–metal capacitor on a chip. Dielectric: a model sodium-containing silicate glass film of thickness $d$.

**Premises**

- Na$^+$ ions, mean density $N$, are mobile. Their negative counter charge is fixed and uniform.
- Ions are points with constant mobility $\mu$ and diffusion coefficient $D=\mu kT/e$.
- No ion crosses or sticks to an electrode. At zero voltage the film is neutral everywhere.
- $\varepsilon$ is the absolute permittivity of the glass with its ions held still.
- Time factor $e^{i\omega t}$; $\varepsilon^*=\varepsilon'-i\varepsilon''$; $\tan\delta=\varepsilon''/\varepsilon'$. The film spans $-d/2<x<d/2$.

## 1. Where the assumption enters

Let $\rho$ be the net charge density, so the ion density is $N+\rho/e$. With $\sigma=e\mu N$, the ion current density is

$$J=\sigma E-D\rho'+\mu\rho E .$$

**Assumption: drop $\mu\rho E$.** It is the product of two quantities that both vanish with the voltage. Its ratio to $\sigma E$ is $\rho/(eN)$, so the assumption reads $|\rho|\ll eN$.

Define $\tau=\varepsilon/\sigma$ and $L_D^2=D\tau=\varepsilon kT/(e^2N)$. Continuity and $E'=\rho/\varepsilon$ then give

$$\rho''=k^2\rho,\qquad k=\frac{\sqrt{1+i\omega\tau}}{L_D}.$$

The solution odd in $x$ is $\rho=A\sinh kx$. With $Y=kd/2$, the condition $J(\pm d/2)=0$ fixes the uniform part of the field:

$$E=\frac{A}{\varepsilon k}\left(\cosh kx+i\omega\tau\cosh Y\right).$$

At the electrode the whole current is displacement current, so $\varepsilon^*=\varepsilon E(d/2)\,d/\int E\,dx$:

$$\varepsilon^*=\varepsilon\,\frac{1+i\omega\tau}{i\omega\tau+\tanh(Y)/Y}.$$

Write $M=d/(2L_D)$. For $M\gg1$:

- static value: $\varepsilon_s=\varepsilon M$;
- for $\omega\tau\ll1$, $\tanh(Y)/Y\to1/M$ and $\tan\delta\to\omega\tau/(1/M+\omega^2\tau^2)$;
- loss peak: $\omega\tau=M^{-1/2}=\sqrt{2L_D/d}$, height $\sqrt M/2=\sqrt{d/(8L_D)}$.

## 2. Static problem with the term kept

Apply a steady voltage $V>0$ and wait until $J=0$ everywhere. Let $\phi$ be the potential relative to the neutral middle of the film, and $u=e\phi/kT$. Zero current with all three terms gives the Boltzmann law $N+\rho/e=Ne^{-u}$. Poisson's equation becomes

$$L_D^2u''=1-e^{-u}.$$

Multiply by $u'$ and integrate from the middle, where $u=u'=0$:

$$\tfrac12\left(L_Du'\right)^2=u+e^{-u}-1 .$$

The ions are conserved, so the film as a whole stays neutral. By Gauss's law the field is then the same at both electrodes. Call its scaled magnitude $q=L_D|u'|$.

- Positive electrode, depleted of Na$^+$, $u=u_+$: $\;u_++e^{-u_+}-1=q^2/2$.
- Negative electrode, enriched in Na$^+$, $u=-a$: $\;e^{a}-a-1=q^2/2$.

Let $v=eV/kT=u_++a$. Equating the two left sides gives $v+e^{a-v}=e^{a}$, hence

$$e^{a}=g\equiv\frac{v}{1-e^{-v}},\qquad q=\sqrt{2\,(g-1-\ln g)} .$$

## 3. First correction

For small $v$:

$$g=1+\frac v2+\frac{v^2}{12}-\frac{v^4}{720}+\dots,\qquad \ln g=\frac v2-\frac{v^2}{24}+\frac{v^4}{2880}+\dots$$

The terms linear in $v$ cancel in $g-1-\ln g$, leaving

$$q^2=\frac{v^2}{4}\left(1-\frac{v^2}{72}+\dots\right),\qquad q=\frac v2\left(1-\frac{v^2}{144}+\dots\right).$$

The electrode charge per area is $Q=\varepsilon kTq/(eL_D)$. Define the static permittivity by $\varepsilon_s=Qd/V=\varepsilon(d/L_D)(q/v)$. Then

$$\boxed{\;\varepsilon_s=\varepsilon\,\frac{d}{2L_D}\left[1-\frac{1}{144}\left(\frac{eV}{kT}\right)^2+\dots\right]\;}$$

- **Sign:** the plateau drops. At given $q$ the depleted layer takes more voltage than the linear theory says, and the enriched layer takes less. The parts quadratic in $q$ cancel; the cubic parts add.
- **Scaling:** the fractional correction contains neither $d$, $N$ nor $\varepsilon$.
- **Differential version:** for a small slow signal on top of a steady bias $V$, $dQ/dV$ carries the factor $1-v^2/48$, three times the fractional drop.

## 4. Size in the glass film

Given: $d=$ 1 µm, $T=$ 400 K. Assumed for the model: mobile-ion density $N=$ 10¹⁷ cm$^{-3}$ and relative permittivity 7. Then

- $L_D=$ 11.5 nm and $M=$ 43.3;
- linear theory: $\varepsilon_s/\varepsilon=$ 43.3.

Drop of the static plateau below the linear value:

| $V$ (mV) | $eV/kT$ | first correction, $v^2/144$ (%) | full expression, $1-2q/v$ (%) |
|---|---|---|---|
| 50 | 1.45 | 1.46 | 1.41 |
| 100 | 2.90 | 5.84 | 5.06 |
| 200 | 5.80 | 23.4 | 14.7 |

In all three rows the first correction overstates the drop.

**Voltage budget.** For a tolerated fractional drop $c$, the first correction gives $V=12\sqrt c\,kT/e$. For $c=1/100$ this is 41.4 mV. This is the total voltage across the film, both contacts together.

**Check of the neutral middle.** Integrate $dx=L_D\,du/\sqrt{2(u+e^{-u}-1)}$ at $V=$ 200 mV. On the depleted side $u$ falls to $1/100$ within 6.66 Debye lengths of the electrode. On the enriched side $|u|$ does so within 4.88. Both are less than the half-thickness of 43.3 Debye lengths.

## 5. What happens at the loss peak

The plateau is the case where the contacts take the whole voltage. At higher frequency the uniform field takes a share. From the linear solution, the fraction of the voltage due to the space charge is

$$s=\frac{\tanh(Y)/Y}{i\omega\tau+\tanh(Y)/Y}.$$

At $\omega\tau=M^{-1/2}$ and $M\gg1$ this gives $|s|=1/\sqrt{1+M}$.

There $\omega\tau\ll1$ and $k\approx1/L_D$, so the layers have their static profile. Apply the static charge–voltage relation at each instant. With a voltage amplitude $V$ across the film, the contacts see at most $V/\sqrt{1+M}$. The fractional drop of their charge-to-voltage ratio is then at most

$$\frac{1}{144\,(1+M)}\left(\frac{eV}{kT}\right)^2$$

to this order. For an amplitude of 100 mV it is 0.132 %, against 5.84 % on the plateau.

**Consequence.** At equal amplitude, the plateau is the more sensitive test of the small-voltage assumption. A plateau reading converted to $L_D$ by the linear formula gives too large an $L_D$, because the measured $\varepsilon_s$ is too low.